**SCF tolerance and displacement step for a one-wavenumber error**

The program examines the estimate \(\eta=4\,\delta k^3/(9|q|k_{\rm rel})\) with step \(h_*=\sqrt{2\,\delta k/|q|}\). Here \(\eta\) is the remaining SCF energy error, \(\delta k\) the permitted force-constant error, \(q\) the fourth energy derivative, and \(k_{\rm rel}\) the softening of the mode by orbital relaxation. For the symmetric stretch of I₃⁻ at the RHF/LANL2DZ level, it asserts that forces and energies give the same \(k\) within 0.01 per cent and the same \(q\) within 2 per cent. It also asserts that frozen-orbital forces and an explicit orbital Hessian give the same \(k_{\rm rel}\), and that force errors in near-converged SCF cycles respect the bound \(\sqrt{2k_{\rm rel}\Delta E}\) within a 5 per cent allowance for higher orders. Orbitals prepared with the permitted energy error must reproduce the predicted wavenumber errors within 5 per cent for five combinations of step and tolerance. The output gives a best step of 9.3 pm and a tolerance of \(2.2\times10^{-24}\) J, with a computed error of 0.9996 cm⁻¹. Half and double that step, at the same tolerance, give 1.41 and 1.67 cm⁻¹.

## Program and output

```python
"""
Result under test: a central-difference force constant with step h has the
worst-case error  eps/h + |q| h^2/6.  For a wavenumber error dnu the loosest
remaining SCF energy error is  eta = 4 dk^3 / (9 |q| k_rel),  used with the
step  h_opt = sqrt(2 dk/|q|),  where  dk = 8 pi^2 c^2 m nu dnu.
Symbols: Q normal coordinate, m its mass, k and q second and fourth energy
derivatives, eps force error, k_rel = k(frozen orbital coefficients) - k.
System: symmetric stretch of linear triiodide, RHF/LANL2DZ with its ECP.
Electronic-structure work is in atomic units; printed results are in SI.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf, lib
from pyscf.data import elements

lib.num_threads(1)
BOHR = sc.physical_constants["atomic unit of length"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
FORCE_SI = HARTREE / BOHR
K_SI = HARTREE / BOHR**2
QUARTIC_SI = HARTREE / BOHR**4
MASS = elements.MASSES[53] * sc.atomic_mass
N_OCC = 11


class Geometry:
    """Linear I3- with equal bonds; energies and forces for any orbitals."""

    def __init__(self, bond):
        mol = gto.M(atom=[["I", (0.0, 0.0, -bond)], ["I", (0.0, 0.0, 0.0)],
                          ["I", (0.0, 0.0, bond)]], unit="Bohr", charge=-1,
                    basis="lanl2dz", ecp="lanl2dz", verbose=0)
        assert mol.nelectron == 2 * N_OCC
        self.mf = scf.RHF(mol)
        self.mf.conv_tol = 1e-12
        self.mf.conv_tol_grad = 1e-8
        self.mf.max_cycle = 100
        self.S = self.mf.get_ovlp()
        self.h = self.mf.get_hcore()
        self.e_nuc = mol.energy_nuc()

    def solve(self, guess=None):
        self.mf.kernel(dm0=guess)
        assert self.mf.converged
        return self.mf.mo_coeff[:, :N_OCC]

    def density(self, C):
        return 2 * C @ np.linalg.inv(C.T @ self.S @ C) @ C.T

    def fock(self, D):
        return self.h + np.asarray(self.mf.get_veff(self.mf.mol, D))

    def energy(self, C):
        D = self.density(C)
        return 0.5 * np.sum(D * (self.h + self.fock(D))) + self.e_nuc

    def force(self, C):
        """Force along Q at fixed coefficients C, converged or not."""
        F = self.fock(self.density(C))
        eps, U = eigh(C.T @ F @ C, C.T @ self.S @ C)
        worker = self.mf.nuc_grad_method()
        grad = worker.grad_elec(eps, C @ U, np.full(N_OCC, 2.0))
        grad = grad + worker.grad_nuc()
        return -(grad[2, 2] - grad[0, 2]) / np.sqrt(2)


def bond_force(bond):
    geo = Geometry(bond)
    return geo.force(geo.solve())


# Equilibrium and displaced reference calculations
bond0 = brentq(bond_force, 5.0, 6.8, xtol=1e-7)
geo0 = Geometry(bond0)
C0 = geo0.solve()
VIR = geo0.mf.mo_coeff[:, N_OCC:]
D0 = geo0.density(C0)
E0, F0 = geo0.energy(C0), geo0.force(C0)


def displaced(Q):
    return Geometry(bond0 + Q / np.sqrt(2))


steps = np.array([0.06, 0.12, 0.18])
geos, orbs = {}, {}
for Q in np.concatenate([steps, -steps]):
    geos[Q] = displaced(Q)
    orbs[Q] = geos[Q].solve(D0)


def odd_slope(force_at):
    return np.array([-(force_at(h) - force_at(-h)) / (2 * h) for h in steps])


force_design = np.column_stack([steps**0, steps**2 / 6, steps**4 / 120])
energy_design = np.column_stack([steps**0, steps**2 / 12, steps**4 / 360])
k, quartic, _ = np.linalg.solve(
    force_design, odd_slope(lambda Q: geos[Q].force(orbs[Q])))
curvature = np.array([(geos[h].energy(orbs[h]) + geos[-h].energy(orbs[-h])
                       - 2 * E0) / h**2 for h in steps])
k_energy, quartic_energy, _ = np.linalg.solve(energy_design, curvature)
assert k > 0
# Tolerances allow for quadrature noise in the core-potential integrals.
assert abs(k_energy / k - 1) < 1e-4
assert abs(quartic_energy / quartic - 1) < 2e-2

# The force of unconverged orbitals is the derivative at fixed coefficients
C_off = orbs[0.18]
d = 0.005
slope = (displaced(d).energy(C_off) - displaced(-d).energy(C_off)) / (2 * d)
assert abs(geo0.force(C_off) + slope) < 1e-5
assert abs(geo0.force(C_off) - F0) > 1e-4

# Relaxation part of k: frozen-orbital forces against explicit response
k_frozen = np.linalg.solve(
    force_design, odd_slope(lambda Q: geos[Q].force(C0)))[0]
k_rel = k_frozen - k


def orbital_gradient(geo, C):
    CM = C @ np.linalg.inv(C.T @ geo.S @ C)
    P = CM @ C.T
    FC = geo.fock(2 * P) @ CM
    return (4 * VIR.T @ (FC - geo.S @ P @ FC)).ravel()


def mixed(h):
    return (orbital_gradient(geos[h], C0)
            - orbital_gradient(geos[-h], C0)) / (2 * h)


coupling = (4 * mixed(0.06) - mixed(0.12)) / 3
n_par = VIR.shape[1] * N_OCC
hessian = np.zeros((n_par, n_par))
t = 1e-3
for j in range(n_par):
    kappa = np.zeros(n_par)
    kappa[j] = t
    shift = VIR @ kappa.reshape(VIR.shape[1], N_OCC)
    hessian[:, j] = (orbital_gradient(geo0, C0 + shift)
                     - orbital_gradient(geo0, C0 - shift)) / (2 * t)
hessian = 0.5 * (hessian + hessian.T)
lowest = np.linalg.eigvalsh(hessian)[0]
assert lowest > 0
k_rel_response = coupling @ np.linalg.solve(hessian, coupling)
assert abs(k_rel_response / k_rel - 1) < 5e-3


# Bound on the force error, first for orbitals of a displaced geometry
def bound_fraction(dE, dF):
    return abs(dF) / np.sqrt(2 * k_rel * dE)


lag_fraction = np.mean([bound_fraction(geo0.energy(orbs[Q]) - E0,
                                       geo0.force(orbs[Q]) - F0)
                        for Q in (0.06, -0.06)])
assert abs(lag_fraction - 1) < 0.02

MIX = 0.7


def scf_history(D, cycles):
    """Energy and force errors of damped SCF cycles at equilibrium."""
    F = geo0.fock(D)
    rows = []
    for _ in range(cycles):
        C = eigh(F, geo0.S)[1][:, :N_OCC]
        rows.append((geo0.energy(C) - E0, geo0.force(C) - F0))
        F = F + MIX * (geo0.fock(geo0.density(C)) - F)
    return np.array(rows)


start_error = geo0.energy(orbs[0.12]) - E0
restart = scf_history(geo0.density(orbs[0.12]), 8)
atomic = scf_history(geo0.mf.get_init_guess(), 14)
largest = []
for rows in (restart, atomic):
    near = [bound_fraction(e, f) for e, f in rows if 1e-10 < e < 1e-4]
    assert len(near) >= 2
    assert max(near) < 1.05      # higher orders in the orbital error
    largest.append(max(near))
assert restart[-1, 0] < restart[0, 0]

# The estimate, in SI units
k_si, q_si, rel_si = k * K_SI, abs(quartic) * QUARTIC_SI, k_rel * K_SI


def wavenumber(k_value):
    return np.sqrt(k_value / MASS) / (2 * np.pi * sc.c)      # 1/m


nu = wavenumber(k_si)


def allowance(nu_mode, dnu):
    return 8 * np.pi**2 * sc.c**2 * MASS * nu_mode * dnu


def estimate(nu_mode, dnu):
    dk = allowance(nu_mode, dnu)
    return np.sqrt(2 * dk / q_si), 4 * dk**3 / (9 * q_si * rel_si)


def predicted_error(h, eta):
    dk = np.sqrt(2 * rel_si * eta) / h + q_si * h**2 / 6
    return (wavenumber(k_si + np.sign(quartic) * dk) - nu) / 100


def measured_error(h_si, eta_si):
    """Wavenumber error (1/cm) from orbitals lying eta above the minimum,
    displaced towards (or away from) the equilibrium orbitals."""
    h, eta = h_si / BOHR, eta_si / HARTREE
    forces = []
    for Q in (h, -h):
        geo = displaced(Q)
        C = geo.solve(D0)
        E = geo.energy(C)
        lag = C0 @ np.linalg.inv(C.T @ geo.S @ C0) - C
        lag = lag * np.sign(quartic)
        trial = 0.05
        part = trial * np.sqrt(eta / (geo.energy(C + trial * lag) - E))
        assert abs((geo.energy(C + part * lag) - E) / eta - 1) < 0.02
        forces.append(geo.force(C + part * lag))
    k_apparent = -(forces[0] - forces[1]) / (2 * h)
    return (wavenumber(k_apparent * K_SI) - nu) / 100


dk = allowance(nu, 100.0)
h_opt, eta = estimate(nu, 100.0)
eps = np.sqrt(2 * rel_si * eta)
runs = [("h_opt", h_opt, eta), ("h_opt/2", h_opt / 2, eta),
        ("2 h_opt", 2 * h_opt, eta)]
h_half, eta_half = estimate(nu, 50.0)
runs.append(("half-wavenumber target", h_half, eta_half))
h_short = 1e-12
eta_short = ((dk - q_si * h_short**2 / 6) * h_short)**2 / (2 * rel_si)
runs.append(("1 pm step, own tolerance", h_short, eta_short))
results = []
for name, h, tol in runs:
    got, expected = measured_error(h, tol), predicted_error(h, tol)
    assert abs(got / expected - 1) < 0.05
    results.append((name, h, tol, got, expected))
assert abs(abs(results[0][3]) - 1.0) < 0.03
assert abs(abs(results[3][3]) - 0.5) < 0.015
assert abs(abs(results[4][3]) - 1.0) < 0.03
assert abs(results[0][3]) < min(abs(results[1][3]), abs(results[2][3]))

print("I3- symmetric stretch, RHF/LANL2DZ")
print(f"bond length: {bond0 * BOHR * 1e12:.2f} pm")
print(f"mass of the mode: {MASS:.5e} kg")
print(f"k from forces: {k_si:.4f} N/m")
print(f"k from energies: {k_energy * K_SI:.4f} N/m")
print(f"wavenumber: {nu / 100:.3f} cm^-1")
print(f"q from forces: {quartic * QUARTIC_SI:.4e} N/m^3")
print(f"q from energies: {quartic_energy * QUARTIC_SI:.4e} N/m^3")
print(f"k with frozen coefficients: {k_frozen * K_SI:.3f} N/m")
print(f"k_rel from frozen orbitals: {rel_si:.3f} N/m")
print(f"k_rel from orbital response: {k_rel_response * K_SI:.3f} N/m")
print(f"lowest orbital-Hessian eigenvalue: {lowest * HARTREE:.3e} J")
print("Estimate for an error of 1 cm^-1")
print(f"allowed force-constant error dk: {dk:.4f} N/m")
print(f"best step h_opt: {h_opt * 1e12:.3f} pm")
print(f"end-atom displacement at h_opt: {h_opt * 1e12 / np.sqrt(2):.3f} pm")
print(f"allowed force error eps: {eps:.3e} N")
print(f"  the same: {eps / FORCE_SI:.3e} hartree/bohr")
print(f"noise part eps/h_opt: {eps / h_opt:.4f} N/m")
print(f"anharmonic part q h_opt^2/6: {q_si * h_opt**2 / 6:.4f} N/m")
print(f"SCF energy tolerance eta: {eta:.3e} J")
print(f"  the same: {eta / HARTREE:.3e} hartree")
print("Runs with unconverged orbitals: step, eta, measured, predicted")
for name, h, tol, got, expected in results:
    print(f"{name}: {h * 1e12:.3f} pm, {tol:.3e} J, "
          f"{got:.4f} cm^-1, {expected:.4f} cm^-1")
print(f"tolerance ratio, 1 pm step to h_opt: {eta_short / eta:.4f}")
print(f"force error/bound, displaced orbitals: {lag_fraction:.4f}")
print(f"largest force error/bound, restart cycles: {largest[0]:.4f}")
print(f"largest force error/bound, atomic guess: {largest[1]:.4f}")
print(f"Fock mixing fraction: {MIX:.1f}")
print(f"restart, initial energy error: {start_error * HARTREE:.3e} J")
print("cycle: remaining energy error, last decrease, force error")
previous = start_error
for n, (e, f) in enumerate(restart[:6], 1):
    print(f"{n}: {e * HARTREE:.3e} J, {(previous - e) * HARTREE:.3e} J, "
          f"{abs(f) * FORCE_SI:.3e} N")
    previous = e
h_soft, eta_soft = estimate(2000.0, 100.0)
print("Scaled to 20 cm^-1 with the same mass, q and k_rel")
print(f"best step: {h_soft * 1e12:.3f} pm")
print(f"SCF energy tolerance: {eta_soft:.3e} J")
print(f"  the same: {eta_soft / HARTREE:.3e} hartree")
print("ALL CHECKS PASSED")
```

Running it gives:

```
I3- symmetric stretch, RHF/LANL2DZ
bond length: 309.19 pm
mass of the mode: 2.10730e-25 kg
k from forces: 88.6863 N/m
k from energies: 88.6863 N/m
wavenumber: 108.909 cm^-1
q from forces: 3.7545e+22 N/m^3
q from energies: 3.7538e+22 N/m^3
k with frozen coefficients: 111.919 N/m
k_rel from frozen orbitals: 23.233 N/m
k_rel from orbital response: 23.233 N/m
lowest orbital-Hessian eigenvalue: 1.818e-18 J
Estimate for an error of 1 cm^-1
allowed force-constant error dk: 1.6286 N/m
best step h_opt: 9.314 pm
end-atom displacement at h_opt: 6.586 pm
allowed force error eps: 1.011e-11 N
  the same: 1.227e-04 hartree/bohr
noise part eps/h_opt: 1.0858 N/m
anharmonic part q h_opt^2/6: 0.5429 N/m
SCF energy tolerance eta: 2.201e-24 J
  the same: 5.049e-07 hartree
Runs with unconverged orbitals: step, eta, measured, predicted
h_opt: 9.314 pm, 2.201e-24 J, 0.9996 cm^-1, 0.9955 cm^-1
h_opt/2: 4.657 pm, 2.201e-24 J, 1.4094 cm^-1, 1.4076 cm^-1
2 h_opt: 18.629 pm, 2.201e-24 J, 1.6696 cm^-1, 1.6541 cm^-1
half-wavenumber target: 6.586 pm, 2.751e-25 J, 0.4999 cm^-1, 0.4989 cm^-1
1 pm step, own tolerance: 1.000 pm, 5.665e-26 J, 0.9956 cm^-1, 0.9955 cm^-1
tolerance ratio, 1 pm step to h_opt: 0.0257
force error/bound, displaced orbitals: 1.0000
largest force error/bound, restart cycles: 0.6425
largest force error/bound, atomic guess: 0.2724
Fock mixing fraction: 0.7
restart, initial energy error: 4.330e-22 J
cycle: remaining energy error, last decrease, force error
1: 7.264e-24 J, 4.257e-22 J, 1.180e-11 N
2: 1.662e-24 J, 5.603e-24 J, 5.218e-12 N
3: 3.980e-25 J, 1.264e-24 J, 2.362e-12 N
4: 9.964e-26 J, 2.983e-25 J, 1.092e-12 N
5: 2.607e-26 J, 7.356e-26 J, 5.141e-13 N
6: 7.132e-27 J, 1.894e-26 J, 2.461e-13 N
Scaled to 20 cm^-1 with the same mass, q and k_rel
best step: 3.991 pm
SCF energy tolerance: 1.363e-26 J
  the same: 3.127e-09 hartree
ALL CHECKS PASSED
```
